\section*{Onsager theory: excluded volume and the isotropic--nematic bifurcation}

\subsection*{1. Premises}

Hard particles have no interaction energy in any allowed configuration, so their equilibrium order is fixed by entropy. Consider $N$ identical particles in a volume $V$ at temperature $T$, with number density $\rho=N/V$ and $\beta=1/(k_BT)$. The derivation rests on four premises.

\begin{enumerate}
\item The particles are rigid, cannot overlap and do not interact otherwise. There is no external field. The solvent is a structureless background, so the pressure $\Pi$ of the particles is an osmotic pressure.
\item Each particle has a symmetry axis along a unit vector $\mathbf u$, and $\mathbf u$ and $-\mathbf u$ describe the same state. We treat two shapes: rods of length $L$ and diameter $D$ in the limit $L/D\to\infty$, and infinitely thin discs of diameter $D$, for which $\mathbf u$ is the normal.
\item Each phase is uniform in space. It is described by an orientational distribution $\psi(\mathbf u)=\psi(-\mathbf u)\ge0$.
\item The virial expansion of the free energy is cut off after the pair term.
\end{enumerate}

Angle brackets denote the unweighted average over directions, $\langle\cdots\rangle=\int\cdots\,d\mathbf u/(4\pi)$. A prime on the bracket refers to a second direction $\mathbf u'$, and double brackets average over both. We normalise $\langle\psi\rangle=1$, so the isotropic phase has $\psi=1$. A uniform phase with a preferred axis is called nematic. The angle $\gamma$ between $\mathbf u$ and $\mathbf u'$ lies in $[0,\pi]$, so that $\sin\gamma=|\sin\gamma|$.

Treat each orientation as one species of a mixture, with density $\rho\psi(\mathbf u)\,d\mathbf u/(4\pi)$. The Mayer function of two hard particles is $-1$ when they overlap and $0$ otherwise. The second virial coefficient of a pair of species is therefore $v/2$, where the \emph{excluded volume} $v(\gamma)$ is the volume of the set of centre-to-centre vectors $\mathbf r$ for which the particles overlap. Adding the pair term to the free energy of the ideal mixture gives
\begin{equation}
\frac{\beta F}{N}=\ln(\rho\Lambda^3)-1+\langle\psi\ln\psi\rangle
+\frac{\rho}{2}\,\langle\langle\psi(\mathbf u)\,\psi(\mathbf u')\,v(\gamma)\rangle\rangle ,
\label{eq:virial}
\end{equation}
where $\Lambda^3$ is a thermal volume that is independent of $\rho$ and $\psi$. The particle shape enters through $v(\gamma)$, which we calculate first.

\subsection*{2. The excluded volume of two rods}

Take a rod to be the set of points within a distance $D/2$ of a line segment of length $L$.

\paragraph{Predict.} The volume of one rod is proportional to $LD^2$. Is the excluded volume of two crossed rods proportional to $LD^2$ or to $L^2D$?

\paragraph{Answer.} Put the first centre at the origin and the second at $\mathbf r$. The two segments consist of the points $s\mathbf u$ and $\mathbf r+s'\mathbf u'$ with $|s|,|s'|\le L/2$. They meet when $\mathbf r=s\mathbf u-s'\mathbf u'$, and these vectors fill a parallelogram of side $L$ and area $L^2\sin\gamma$. The rods overlap when the segments come closer than $D$, that is, when $\mathbf r$ lies within $D$ of this parallelogram.

That region has three kinds of parts: a slab of thickness $2D$, four half-cylinders of radius $D$ along the edges, and four wedges at the corners that together make one sphere of radius $D$. Their volumes add to
\begin{equation}
v=2L^2D\sin\gamma+2\pi LD^2+\frac{4\pi}{3}D^3 .
\label{eq:sphero}
\end{equation}
At fixed $\sin\gamma\neq0$ the second and third terms are smaller than the first by factors of order $D/L$ and $(D/L)^2$. In the limit of premise 2,
\begin{equation}
v_{\rm rod}=2L^2D\,|\sin\gamma| .
\label{eq:vrod}
\end{equation}
The excluded volume is proportional to $L^2D$, and it exceeds the volume of a rod by a factor of order $L/D$.

\subsection*{3. The excluded volume of two discs}

\paragraph{Predict.} An infinitely thin disc has no volume. Can two such discs exclude a nonzero volume? If so, how does it depend on $D$, and what happens when the discs are parallel?

\paragraph{Answer.} Let $R=D/2$ and suppose $\sin\gamma\ne0$. The unit vector $\mathbf e=\mathbf u\times\mathbf u'/\sin\gamma$ is parallel to both discs. Complete it to an orthonormal basis in each disc with $\mathbf p=\mathbf u\times\mathbf e$ and $\mathbf p'=\mathbf u'\times\mathbf e$. These two vectors are $\mathbf u$ and $\mathbf u'$ turned through a right angle about $\mathbf e$, so they enclose the angle $\gamma$, and $\mathbf e\cdot(\mathbf p\times\mathbf p')=\sin\gamma$.

The first disc consists of the points $s\mathbf e+t\mathbf p$ with $|t|\le R$ and $|s|\le h(t)$, where $h(t)=\sqrt{R^2-t^2}$ is the half-length of a chord. The second consists of the points $\mathbf r+s'\mathbf e+t'\mathbf p'$, with the same bounds on $s'$ and $t'$. The discs share a point when
\begin{equation}
\mathbf r=w\,\mathbf e+t\,\mathbf p-t'\,\mathbf p',\qquad w=s-s' .
\label{eq:contact}
\end{equation}
The three vectors on the right are linearly independent, so $(w,t,t')$ are coordinates for $\mathbf r$, with volume element $\sin\gamma\,dw\,dt\,dt'$. At given $t$ and $t'$, the difference $w$ covers the interval $|w|\le h(t)+h(t')$. Hence
\begin{equation}
v_{\rm disc}=\sin\gamma\int_{-R}^{R}\!dt\int_{-R}^{R}\!dt'\;2\,[h(t)+h(t')] .
\label{eq:discint}
\end{equation}
The integral of $h$ is the area of a half-disc, $\pi R^2/2$, and the remaining integral gives a factor $2R$. Each of the two terms thus contributes $2\pi R^3\sin\gamma$, and
\begin{equation}
v_{\rm disc}=4\pi R^3|\sin\gamma|=\frac{\pi}{2}D^3\,|\sin\gamma| .
\label{eq:vdisc}
\end{equation}
Discs of zero volume exclude a volume proportional to $D^3$, which vanishes when they are parallel.

\subsection*{4. One free energy for both shapes}

\paragraph{Predict.} Equations \eqref{eq:vrod} and \eqref{eq:vdisc} have the same dependence on $\gamma$. Which dimensionless density removes the shape from the free energy?

\paragraph{Answer.} For random orientations $\gamma$ has the probability density $\tfrac12\sin\gamma$, so
\begin{equation}
\langle\langle\sin\gamma\rangle\rangle=\frac12\int_0^\pi\sin^2\gamma\,d\gamma=\frac{\pi}{4}.
\label{eq:meansin}
\end{equation}
The second virial coefficient of the isotropic phase, $B_2=\tfrac12\langle\langle v\rangle\rangle$, is therefore
\begin{equation}
B_2=\frac{\pi}{4}L^2D\quad\text{(rods)},\qquad
B_2=\frac{\pi^2}{16}D^3\quad\text{(discs)} .
\label{eq:B2}
\end{equation}
For both shapes $v=(8/\pi)B_2\sin\gamma$. Define the dimensionless density $c=\rho B_2$ and drop from $\beta F/N$ the constant $\ln(\Lambda^3/B_2)-1$, which is the same in every phase. Equation \eqref{eq:virial} becomes
\begin{equation}
f=\ln c+\sigma+c\,\eta,\qquad
\sigma=\langle\psi\ln\psi\rangle,\qquad
\eta=\frac4\pi\langle\langle\psi(\mathbf u)\psi(\mathbf u')\sin\gamma\rangle\rangle .
\label{eq:f}
\end{equation}
The isotropic phase has $\sigma=0$ and $\eta=1$, so $f_{\rm iso}=\ln c+c$.

The inequality $\psi\ln\psi\ge\psi-1$ gives $\sigma\ge0$: alignment costs orientational entropy. The quantity $\eta$ is the mean excluded volume relative to its isotropic value. Its weight in $f$ grows with $c$, so a reduction of $\eta$ can outweigh the cost in $\sigma$ when the density is high enough.

\subsection*{5. The Legendre expansion of the excluded volume}

To compare the two contributions, expand $\sin\gamma=\sqrt{1-x^2}$, with $x=\cos\gamma$, in Legendre polynomials. Their orthogonality gives
\begin{equation}
\sin\gamma=\sum_l(2l+1)\,I_l\,P_l(\cos\gamma),\qquad
I_l=\frac12\int_{-1}^{1}\sqrt{1-x^2}\,P_l(x)\,dx .
\label{eq:Il}
\end{equation}
The odd coefficients vanish by parity, and $I_0=\pi/4$ by Eq.~\eqref{eq:meansin}.

\paragraph{Predict.} The polynomial $P_2(x)=(3x^2-1)/2$ is largest for parallel particles. What sign does $I_2$ have?

\paragraph{Answer.} It is negative, because the weight $\sqrt{1-x^2}$ decreases as $P_2$ increases. Its value follows from a recurrence that also supplies the higher coefficients. Integration by parts, with vanishing boundary terms, gives
\begin{equation}
\int_{-1}^{1}(1-x^2)^{3/2}\,\frac{dP_n}{dx}\,dx=3\int_{-1}^{1}\sqrt{1-x^2}\;xP_n\,dx .
\label{eq:parts}
\end{equation}
On the left use the identity $(2n+1)(1-x^2)\,dP_n/dx=n(n+1)(P_{n-1}-P_{n+1})$, and on the right use $(2n+1)xP_n=(n+1)P_{n+1}+nP_{n-1}$. The result is
\begin{equation}
n(n+1)(I_{n-1}-I_{n+1})=3\,[(n+1)I_{n+1}+nI_{n-1}] .
\label{eq:prerec}
\end{equation}
Collecting terms and setting $n=l+1$ yields
\begin{equation}
I_{l+2}=\frac{(l-1)(l+1)}{(l+2)(l+4)}\,I_l .
\label{eq:rec}
\end{equation}
Thus $I_2=-I_0/8=-\pi/32$ and $I_4=I_2/8=-\pi/256$, so that
\begin{equation}
|\sin\gamma|=\frac\pi4-\frac{5\pi}{32}P_2(\cos\gamma)-\frac{9\pi}{256}P_4(\cos\gamma)-\cdots .
\label{eq:sinexp}
\end{equation}
For $l\ge2$ the factor in Eq.~\eqref{eq:rec} lies between $0$ and $1$. The coefficients $I_2,I_4,\dots$ are therefore all negative and decrease in magnitude. From here on, sums over $l$ run over $2,4,6,\dots$, and we write
\begin{equation}
\frac4\pi\sin\gamma=1-\sum_l k_lP_l(\cos\gamma),\qquad
k_l=-\frac4\pi(2l+1)I_l>0,
\label{eq:kernel}
\end{equation}
with $k_2=5/8$ and $k_4=9/64$.

\subsection*{6. Instability of the isotropic phase}

\paragraph{Predict.} Disturb the isotropic distribution slightly and raise $c$. Which angular pattern is the first to lower the free energy, and at what density?

\paragraph{Answer.} Write $\psi=1+\delta$ with $\delta$ small everywhere, and split $\delta=\sum_l\delta_l$ into spherical harmonics of degree $l$. Normalisation removes $l=0$, and the symmetry of premise 3 removes odd $l$. The entropy term follows from
\begin{equation}
(1+\delta)\ln(1+\delta)=\delta+\frac{\delta^2}{2}-\frac{\delta^3}{6}+O(\delta^4).
\label{eq:log}
\end{equation}
Since $\langle\delta\rangle=0$ and different degrees are orthogonal, $\sigma=\tfrac12\sum_l\langle\delta_l^2\rangle+O(\delta^3)$.

For the excluded-volume term, the addition theorem of spherical harmonics gives, for even $l\ge2$,
\begin{equation}
\langle P_l(\mathbf u\cdot\mathbf u')\,\psi(\mathbf u')\rangle'=\frac{\delta_l(\mathbf u)}{2l+1} .
\label{eq:addition}
\end{equation}
Insert Eq.~\eqref{eq:kernel} into the definition of $\eta$ and use this relation to obtain
\begin{equation}
\eta=1-\sum_l\frac{k_l}{2l+1}\langle\delta_l^2\rangle .
\label{eq:etadelta}
\end{equation}
This formula did not require $\delta$ to be small, so every departure from isotropy lowers $\eta$. Adding the two contributions gives
\begin{equation}
f-f_{\rm iso}=\frac12\sum_l\Bigl(1-\frac{c}{c_l^*}\Bigr)\langle\delta_l^2\rangle+O(\delta^3),
\qquad c_l^*=\frac{2l+1}{2k_l}=-\frac{\pi}{8I_l} .
\label{eq:quadratic}
\end{equation}
A disturbance of degree $l$ lowers $f$ at second order once $c$ exceeds $c_l^*$. Because $|I_l|$ decreases with $l$, these thresholds increase: $c_2^*=4$, $c_4^*=32$, and so on. The isotropic distribution is a local minimum of $f$ below the lowest threshold, and it is unstable to a disturbance of degree $2$ above it:
\begin{equation}
c^*=\rho^*B_2=4 .
\label{eq:cstar}
\end{equation}
For long rods the volume fraction is $\phi=\rho\pi D^2L/4=cD/L$. For discs the volume fraction is zero, and we use $\rho D^3=16c/\pi^2$ instead. The instability lies at
\begin{equation}
\phi^*=\frac{4D}{L}\quad\text{(rods)},\qquad
\rho^*D^3=\frac{64}{\pi^2}=6.48\quad\text{(discs)} .
\label{eq:thresholds}
\end{equation}

\subsection*{7. The nematic branch}

An equilibrium distribution makes $f$ stationary under the constraint $\langle\psi\rangle=1$. The variation of $\sigma$ contributes $\ln\psi+1$. The variation of $\eta$ contributes two equal terms, because $\psi$ appears twice. With a Lagrange multiplier for the constraint,
\begin{equation}
\ln\psi(\mathbf u)=\text{const}-\frac{8c}{\pi}\langle\sin\gamma\;\psi(\mathbf u')\rangle' .
\label{eq:EL}
\end{equation}
The isotropic distribution solves this equation at every $c$.

As a further premise, take the nematic phase to be symmetric about an axis $\mathbf n$, the director, and from now on let $x=\mathbf u\cdot\mathbf n$. The average of an even function of $x$ is its integral from $0$ to $1$. Define the order parameters $S_l=\langle P_l\psi\rangle$ and abbreviate $S=S_2$, which is $0$ for isotropy and $1$ for perfect alignment. Then $\delta_l=(2l+1)S_lP_l(x)$, and Eqs.~\eqref{eq:kernel} and \eqref{eq:addition} turn Eq.~\eqref{eq:EL} into
\begin{equation}
\psi(x)=\frac1Z\exp\Bigl[\sum_l a_lP_l(x)\Bigr],\qquad a_l=2c\,k_lS_l ,
\label{eq:self}
\end{equation}
where $Z$ normalises $\psi$. For a distribution of this exponential form,
\begin{equation}
\sigma=\sum_l a_lS_l-\ln Z,\qquad \eta=1-\sum_l k_lS_l^2 .
\label{eq:sigeta}
\end{equation}

\paragraph{Predict.} A branch of nematic solutions leaves the isotropic one at $c=4$. As $S$ grows from zero to positive values, does this branch run towards higher or lower density?

\paragraph{Answer.} Let $a=a_2$ be small and $c$ close to $4$. For $l\ge4$, expanding the exponential gives $S_l=a_l/(2l+1)+O(a^2)$, so Eq.~\eqref{eq:self} requires $a_l(1-c/c_l^*)=O(a^2)$. The bracket does not vanish near $c=4$. These $a_l$ are therefore of order $a^2$, and by orthogonality they first affect $S$ at order $a^3$.

With the averages $\langle P_2^2\rangle=1/5$ and $\langle P_2^3\rangle=2/35$,
\begin{equation}
S=a\langle P_2^2\rangle+\frac{a^2}{2}\langle P_2^3\rangle+O(a^3)
=\frac a5+\frac{a^2}{35}+O(a^3).
\label{eq:Sofa}
\end{equation}
The $l=2$ condition is $a=5cS/4$. For $a\ne0$ it gives $c=4/[1+a/7+O(a^2)]$, and substituting $a=5S+O(S^2)$ leads to
\begin{equation}
c=4-\frac{20}{7}S+O(S^2).
\label{eq:branch}
\end{equation}
The branch crosses the isotropic solution with a finite slope, which makes the bifurcation transcritical. Its half with $S>0$ runs towards \emph{lower} density.

\paragraph{Predict.} Can the equilibrium order then grow continuously from zero at $c=4$?

\paragraph{Answer.} Try the distribution $\psi=1+5SP_2(x)$ with small $S$. It has $\eta=1-\tfrac58S^2$, and Eq.~\eqref{eq:log} gives $\sigma=\tfrac12(5S)^2\langle P_2^2\rangle-\tfrac16(5S)^3\langle P_2^3\rangle+O(S^4)$. Hence
\begin{equation}
f-f_{\rm iso}=\frac52\Bigl(1-\frac c4\Bigr)S^2-\frac{25}{21}S^3+O(S^4).
\label{eq:landau}
\end{equation}
At $c=4$ the quadratic term vanishes, and a small positive $S$ makes the difference negative. Hold this $S$ fixed. Since $f$ is continuous in $c$, the difference remains negative at densities slightly below $4$, where the isotropic state is still a local minimum. The lowest free energy thus passes to an ordered state before the instability is reached. That state cannot lie arbitrarily close to a strict local minimum, so the order appears with a jump: the transition is of first order.

\subsection*{8. Coexistence}

Two phases at the same temperature coexist when their pressures and chemical potentials are equal. These follow from $\beta\Pi B_2=c^2\,df/dc$ and, up to a common constant, $\beta\mu=d(cf)/dc$. The change of $\psi$ with $c$ does not contribute to the derivatives, because $f$ is stationary with respect to $\psi$. Therefore
\begin{equation}
\beta\Pi B_2=c+\eta c^2,\qquad \beta\mu=\ln c+1+\sigma+2\eta c .
\label{eq:Pmu}
\end{equation}
Label the isotropic phase $I$ and the nematic phase $N$, and let $\sigma$ and $\eta$ refer to the nematic. The coexistence conditions are
\begin{equation}
c_I+c_I^2=c_N+\eta c_N^2,\qquad
\ln c_I+2c_I=\ln c_N+\sigma+2\eta c_N .
\label{eq:coex}
\end{equation}

\paragraph{Predict.} Which of the two phases is denser?

\paragraph{Answer.} Since $\eta<1$, the first condition implies $c_I+c_I^2<c_N+c_N^2$, and so $c_N>c_I$. The nematic has less excluded volume per pair and needs a higher density to reach the same pressure.

To find the two densities, keep the terms up to $l=16$ and start from an aligned trial state with the assumed coefficients $a_2,a_4,\dots,a_{16}=4.15$, $0.6$, $0.15$, $0.045$, $0.015$, $0.005$, $0.002$, $0.001$. Calculate $Z$ and the $S_l$ by integration, and then $\sigma$ and $\eta$ from Eq.~\eqref{eq:sigeta}. Solve Eq.~\eqref{eq:coex} for $c_I$ and $c_N$, and replace each $a_l$ by $2c_Nk_lS_l$. A set of coefficients that this cycle reproduces satisfies both the stationarity and the coexistence conditions.

Repeating the cycle and extrapolating the sequence gives a set that reproduces itself to a relative residual below $10^{-4}$. Its leading coefficients are $a_2=4.15$, $a_4=0.601$ and $a_6=0.152$. The first omitted term of $\eta$, namely $k_{18}S_{18}^2$ evaluated with this distribution, is below $10^{-5}$. The solution has $\sigma=1.602$ and $\eta=0.565$, and
\begin{equation}
c_I=3.29,\qquad c_N=4.19,\qquad S=0.792,\qquad \beta\Pi B_2=14.1 .
\label{eq:result}
\end{equation}
The instability lies inside the coexistence interval, $c_I<4<c_N$. For rods the coexisting volume fractions are $\phi_I=3.29\,D/L$ and $\phi_N=4.19\,D/L$. For discs the coexisting densities are $\rho_ID^3=5.33$ and $\rho_ND^3=6.79$. Temperature does not appear in Eq.~\eqref{eq:coex}, so it sets the scale of the pressure and leaves these densities unchanged.

These results hold under premises 1 to 4, with a nematic that is symmetric about its director. A third virial term would add to $f$ a contribution proportional to $(B_3/B_2^2)\,c^2$. A disc has no length other than $D$, so its ratio $B_3/B_2^2$ is a pure number that no choice of $D$ can reduce. For discs, premise 4 is thus an independent assumption, and the densities found here are those of the second-virial model.

\subsection*{9. Numerical illustration: thin discs as a model of gibbsite platelets}

Model a dispersion of gibbsite platelets as infinitely thin hard discs with an assumed diameter $D=200$ nm. All the numbers below belong to this model. The temperature is $T=300$ K, and the dispersion is prepared at an overall density $\rho_0=750\ \mu\mathrm m^{-3}$.

Equation \eqref{eq:B2} gives $1/B_2=203\ \mu\mathrm m^{-3}$. Multiplying by $c_I$, $c^*$ and $c_N$ gives
\begin{equation}
\rho_I=667\ \mu\mathrm m^{-3},\qquad
\rho^*=811\ \mu\mathrm m^{-3},\qquad
\rho_N=849\ \mu\mathrm m^{-3}.
\label{eq:densities}
\end{equation}
The prepared dispersion has $c_0=\rho_0B_2=3.70$.

\paragraph{Predict.} Is the uniform isotropic dispersion stable against small orientational disturbances? Is it the equilibrium state?

\paragraph{Answer.} It is stable against small disturbances, because $c_0<4$. However, $c_I<c_0<c_N$, so it can also divide into the two coexisting phases. Conservation of particle number fixes the share $\xi$ of the volume that is nematic:
\begin{equation}
\xi=\frac{\rho_0-\rho_I}{\rho_N-\rho_I}=0.456 .
\label{eq:lever}
\end{equation}

To compare the two states, regard the reduced free energy per volume, $cf$, as a function of $c$. By Eq.~\eqref{eq:Pmu} its tangent has slope $\beta\mu$ and intercept $-\beta\Pi B_2$, so the coexisting phases share one tangent. The divided state is a volume-weighted mean of the two phases and lies on this line. The isotropic curve $c\ln c+c^2$ has the positive second derivative $1/c+2$ and lies above its tangent at $c_I$. Subtracting the tangent from the curve at $c_0$ and dividing by $c_0$ gives the free energy per particle released by the separation, in units of $k_BT$:
\begin{equation}
\Delta f=\ln\frac{c_0}{c_I}-\frac{c_0-c_I}{c_0}+\frac{(c_0-c_I)^2}{c_0}=0.052 .
\label{eq:gain}
\end{equation}
The uniform isotropic dispersion is therefore metastable. In the coexisting state a fraction 0.46 of its volume is nematic, with the disc normals ordered to $S=0.792$, and both phases have the osmotic pressure $\Pi=(c_I+c_I^2)\,k_BT/B_2=11.8$ Pa.